# Why −ln(T)/d shows false subgap absorption in oxide films: a program that tests the result

```python
"""
Result under test: a lossless film (index n, thickness d) on thick glass (index s)
in air transmits T < 1, with
    1/T = (1+s^2)/(2s) + (n^2-1)(n^2-s^2)/(4 s n^2) sin^2(delta),
    delta = 2 pi n d / wavelength,
so -ln(T)/d is a false absorption coefficient, while ln((1-R)/T)/d vanishes.
For weak true absorption alpha, ln((1-R)/T)/d = G alpha, with G derived from the
standing wave in the film.  R, T: total reflected and transmitted fractions.
Reference side: numerical solution of the field-matching equations of the whole
stack, averaged over the optical phase of the thick glass.
Units: energy eV, thickness nm, absorption coefficient 1/cm.
"""
import numpy as np
from scipy.constants import h, c, e, m_e, epsilon_0, pi


def solve_stack(energy, n_film, d_nm, alpha=0.0, s=1.52, glass_loss=0.0,
                angle_deg=0.0, pol="s", n_out=1.0):
    """Total R and T from continuity of the tangential fields.
    glass_loss = absorption coefficient of glass times its thickness.
    n_out differs from 1 only at normal incidence."""
    energy = np.atleast_1d(np.asarray(energy, float))
    k = 2 * pi * energy * e / (h * c)
    index = n_film + 1j * alpha * 100 / (2 * k)
    sine = np.sin(np.radians(angle_deg))
    cos_air = np.sqrt(1 - sine**2)
    cos_film = np.sqrt(1 - (sine / index)**2)
    cos_glass = np.sqrt(1 - (sine / s)**2)
    if pol == "s":
        y_film = index * cos_film / cos_air
        y_glass = s * cos_glass / cos_air
    else:
        y_film = index * cos_air / cos_film
        y_glass = s * cos_air / cos_glass
    y_film = y_film[:, None]
    p = np.exp(1j * index * cos_film * k * d_nm * 1e-9)[:, None]
    n_phase = 48
    q = np.exp(1j * pi * np.arange(n_phase) / n_phase - glass_loss / 2)[None, :]
    # unknowns: r, film forward, film backward, glass forward, glass backward, t
    m = np.zeros((energy.size, n_phase, 6, 6), complex)
    rhs = np.zeros((energy.size, n_phase, 6, 1), complex)
    m[..., 0, 0], m[..., 0, 1], m[..., 0, 2] = 1, -1, -1
    m[..., 1, 0], m[..., 1, 1], m[..., 1, 2] = -1, -y_film, y_film
    rhs[..., 0, 0] = rhs[..., 1, 0] = -1
    m[..., 2, 1], m[..., 2, 2], m[..., 2, 3], m[..., 2, 4] = p, 1 / p, -1, -1
    m[..., 3, 1], m[..., 3, 2] = y_film * p, -y_film / p
    m[..., 3, 3], m[..., 3, 4] = -y_glass, y_glass
    m[..., 4, 3], m[..., 4, 4], m[..., 4, 5] = q, 1 / q, -1
    m[..., 5, 3], m[..., 5, 4], m[..., 5, 5] = y_glass * q, -y_glass / q, -n_out
    x = np.linalg.solve(m, rhs)[..., 0]
    R = np.mean(np.abs(x[..., 0])**2, axis=1)
    T = n_out * np.mean(np.abs(x[..., 5])**2, axis=1)
    return R, T


def naive(T, d_nm):
    return -np.log(T) / (d_nm * 1e-7)


def from_R_and_T(R, T, d_nm):
    return np.log((1 - R) / T) / (d_nm * 1e-7)


def film_phase(energy, n, d_nm):
    return 2 * pi * n * d_nm * 1e-9 * energy * e / (h * c)


def T_formula(energy, n, d_nm, s):
    sin2 = np.sin(film_phase(energy, n, d_nm))**2
    return 1 / ((1 + s**2) / (2 * s)
                + (n**2 - 1) * (n**2 - s**2) / (4 * s * n**2) * sin2)


def T_film_formula(energy, n, d_nm, s):
    ph = film_phase(energy, n, d_nm)
    return 4 * s / ((1 + s)**2 * np.cos(ph)**2 + (n + s / n)**2 * np.sin(ph)**2)


def F_formula(energy, n, d_nm, x):
    ph2 = 2 * film_phase(energy, n, d_nm)
    return ((n**2 + x**2) + (n**2 - x**2) * np.sin(ph2) / ph2) / (2 * n * x)


def G_formula(energy, n, d_nm, s):
    Rb = ((s - 1) / (s + 1))**2
    Fs, F1 = F_formula(energy, n, d_nm, s), F_formula(energy, n, d_nm, 1.0)
    return Fs + Rb / (1 - Rb) * T_film_formula(energy, n, d_nm, s) * (Fs + F1)


n, s, d = 1.95, 1.52, 200.0
E = np.linspace(1.4, 2.9, 601)
hc_eV_nm = h * c / e * 1e9
E_half = hc_eV_nm / (2 * n * d)
E_quarter = 3 * hc_eV_nm / (4 * n * d)

# lossless film: closed forms against the field solution, also for other films
for n_t, d_t, s_t in [(n, d, s), (2.3, 90.0, 1.46), (1.38, 310.0, 1.52)]:
    R_t, T_t = solve_stack(E, n_t, d_t, s=s_t)
    assert np.allclose(T_t, T_formula(E, n_t, d_t, s_t), rtol=1e-10)
    assert np.max(np.abs(R_t + T_t - 1)) < 1e-11
    assert np.min(naive(T_t, d_t)) > 0
    T_single = solve_stack(E, n_t, d_t, s=s_t, n_out=s_t)[1]
    assert np.allclose(T_single, T_film_formula(E, n_t, d_t, s_t), rtol=1e-10)

R0, T0 = solve_stack(E, n, d)
false_alpha = naive(T0, d)
E_peak = E[np.argmax(false_alpha)]
assert abs(E_peak - E_quarter) < 0.003
assert abs(E[np.argmin(false_alpha)] - E_half) < 0.003
Rh, Th = (v[0] for v in solve_stack(E_half, n, d))
Rq, Tq = (v[0] for v in solve_stack(E_quarter, n, d))
T_glass = solve_stack(E_half, n, 0.0)[1][0]
assert abs(Th - T_glass) < 1e-11 and abs(T_glass - 2 * s / (1 + s**2)) < 1e-11
residual = np.max(np.abs(from_R_and_T(R0, T0, d)))
assert residual < 1e-5

# bare-glass reference: bands stay; a film of low index looks like gain
ref_quarter = -np.log(Tq / T_glass) / (d * 1e-7)
n_low = 1.38
T_low = solve_stack(E, n_low, d)[1]
ref_low = np.min(-np.log(T_low / T_glass) / (d * 1e-7))
assert ref_quarter > 1000 and ref_low < 0

# thickness series: height of the false band times thickness is constant
thick = np.array([100.0, 200.0, 400.0, 800.0])
peaks = np.array([np.max(naive(solve_stack(E, n, x)[1], x)) for x in thick])
assert np.ptp(peaks * thick) / np.mean(peaks * thick) < 2e-3  # energy grid error

# weak absorption: scale factors against the field solution
for n_t, d_t, s_t in [(n, d, s), (2.3, 90.0, 1.46)]:
    R_w, T_w = solve_stack(E, n_t, d_t, alpha=1.0, s=s_t)
    assert np.allclose(from_R_and_T(R_w, T_w, d_t),
                       G_formula(E, n_t, d_t, s_t), rtol=2e-4)
    R_w, T_w = solve_stack(E, n_t, d_t, alpha=1.0, s=s_t, n_out=s_t)
    assert np.allclose(from_R_and_T(R_w, T_w, d_t),
                       F_formula(E, n_t, d_t, s_t), rtol=2e-4)
G_window = G_formula(E, n, d, s)
G_q = G_formula(E_quarter, n, d, s)

a_weak = 100.0
R1, T1 = (v[0] for v in solve_stack(E_quarter, n, d, alpha=a_weak))
weak_naive, weak_RT = naive(T1, d), from_R_and_T(R1, T1, d)
assert abs(weak_RT / G_q / a_weak - 1) < 0.01 and weak_naive > 50 * a_weak

a_strong, E_strong = 1e5, 3.5
R2, T2 = (v[0] for v in solve_stack(E_strong, n, d, alpha=a_strong))
strong_naive, strong_RT = naive(T2, d), from_R_and_T(R2, T2, d)
assert abs(strong_naive / a_strong - 1) < 0.12
assert abs(strong_RT / a_strong - 1) < 0.06

# neglected effects, as absorption coefficients of the 200 nm film
cauchy_A, cauchy_B = 1.86, 0.024
n_disp = cauchy_A + cauchy_B / (hc_eV_nm / E / 1000)**2
R_d, T_d = solve_stack(E, n_disp, d)
disp_alpha = naive(T_d, d)
assert np.max(np.abs(from_R_and_T(R_d, T_d, d))) < 1e-5
glass_alpha, glass_cm = 0.05, 0.07
R_g, T_g = solve_stack(E_quarter, n, d, glass_loss=glass_alpha * glass_cm)
err_glass = from_R_and_T(R_g, T_g, d)[0]
dphot = 0.002
err_phot = from_R_and_T(Rq - dphot, Tq - dphot, d)
R8 = 0.5 * (solve_stack(E, n, d, angle_deg=8.0, pol="s")[0]
            + solve_stack(E, n, d, angle_deg=8.0, pol="p")[0])
err_angle = np.max(np.abs(from_R_and_T(R8, T0, d)))
rough_nm, lam_q = 1.0, hc_eV_nm / E_quarter
scatter = (Rq * (4 * pi * rough_nm / lam_q)**2
           + Tq * (2 * pi * (n - 1) * rough_nm / lam_q)**2)
err_rough = scatter / Tq / (d * 1e-7)
mass, mobility = 0.34, 10.0
tau = mobility * 1e-4 * mass * m_e / e
omega = E_quarter * e / (h / (2 * pi))


def drude_alpha(density_cm3):
    wp2 = density_cm3 * 1e6 * e**2 / (epsilon_0 * mass * m_e)
    return wp2 * tau / (n * c * (1 + (omega * tau)**2)) / 100


print(f"film index {n}, glass index {s}, thickness {d:.0f} nm")
print(f"photon energy window {E[0]:.1f} to {E[-1]:.1f} eV")
print(f"half-wave point: {E_half:.3f} eV, {hc_eV_nm/E_half:.0f} nm")
print(f"quarter-wave point: {E_quarter:.3f} eV, {lam_q:.0f} nm")
print(f"bare glass T = {T_glass:.4f}")
print(f"lossless film, half-wave: R = {Rh:.4f}, T = {Th:.4f}")
print(f"lossless film, quarter-wave: R = {Rq:.4f}, T = {Tq:.4f}")
print(f"-ln T: half-wave {-np.log(Th):.4f}, quarter-wave {-np.log(Tq):.4f}")
print(f"false alpha, half-wave (floor): {naive(Th, d):.0f} 1/cm")
print(f"false alpha, quarter-wave (band): {naive(Tq, d):.0f} 1/cm")
print(f"false band found on energy grid at {E_peak:.3f} eV")
print(f"largest |ln((1-R)/T)/d|, lossless: {residual:.1e} 1/cm (round-off)")
print(f"bare-glass reference, quarter-wave: {ref_quarter:.0f} 1/cm")
print(f"bare-glass reference, film index {n_low}: lowest {ref_low:.0f} 1/cm")
for x, y in zip(thick, peaks):
    print(f"thickness {x:.0f} nm: false band height {y:.0f} 1/cm")
print(f"quarter-wave: film-only T_f = {T_film_formula(E_quarter, n, d, s):.4f}")
print(f"quarter-wave: back-face R_b = {((s-1)/(s+1))**2:.4f}")
print(f"quarter-wave: F(s) = {F_formula(E_quarter, n, d, s):.4f}, "
      f"F(1) = {F_formula(E_quarter, n, d, 1.0):.4f}, G = {G_q:.4f}")
print(f"G over the window: {G_window.min():.3f} to {G_window.max():.3f}")
print(f"true alpha {a_weak:.0f} 1/cm at quarter-wave: R = {R1:.4f}, T = {T1:.4f}")
print(f"  naive {weak_naive:.0f}, from R and T {weak_RT:.1f}, "
      f"divided by G {weak_RT/G_q:.1f} 1/cm")
print(f"true alpha {a_strong:.0f} 1/cm at {E_strong} eV: R = {R2:.4f}, T = {T2:.4f}")
print(f"  naive {strong_naive:.0f}, from R and T {strong_RT:.0f} 1/cm")
print(f"  relative errors: naive {100*(strong_naive/a_strong-1):.1f} %, "
      f"from R and T {100*(strong_RT/a_strong-1):.1f} %")
print(f"dispersion n = {cauchy_A} + {cauchy_B}/(wavelength in um)^2: "
      f"n from {n_disp.min():.3f} to {n_disp.max():.3f}")
print(f"  false band {disp_alpha.max():.0f} 1/cm at {E[np.argmax(disp_alpha)]:.3f} eV")
print("errors of the R-and-T method for the lossless film:")
print(f"  glass {glass_alpha} 1/cm, {glass_cm*10:.1f} mm thick: {err_glass:.0f} 1/cm")
print(f"  R and T both low by {dphot}: {err_phot:.0f} 1/cm")
print(f"  R at 8 deg, T at 0 deg: magnitude up to {err_angle:.0f} 1/cm")
print(f"  roughness {rough_nm:.0f} nm rms (estimate): {err_rough:.0f} 1/cm")
print(f"free carriers: mass {mass} m_e, mobility {mobility:.0f} cm2/Vs, "
      f"tau {tau*1e15:.2f} fs")
for dens in (1e18, 1e20):
    print(f"  density {dens:.0e} 1/cm3: rough Drude estimate of alpha {drude_alpha(dens):.1f} 1/cm "
          f"at {E_quarter:.3f} eV")
print("done: every assertion held")
```

It prints:

```
film index 1.95, glass index 1.52, thickness 200 nm
photon energy window 1.4 to 2.9 eV
half-wave point: 1.590 eV, 780 nm
quarter-wave point: 2.384 eV, 520 nm
bare glass T = 0.9183
lossless film, half-wave: R = 0.0817, T = 0.9183
lossless film, quarter-wave: R = 0.2125, T = 0.7875
-ln T: half-wave 0.0852, quarter-wave 0.2389
false alpha, half-wave (floor): 4261 1/cm
false alpha, quarter-wave (band): 11944 1/cm
false band found on energy grid at 2.385 eV
largest |ln((1-R)/T)/d|, lossless: 4.4e-11 1/cm (round-off)
bare-glass reference, quarter-wave: 7683 1/cm
bare-glass reference, film index 1.38: lowest -1264 1/cm
thickness 100 nm: false band height 23887 1/cm
thickness 200 nm: false band height 11944 1/cm
thickness 400 nm: false band height 5972 1/cm
thickness 800 nm: false band height 2986 1/cm
quarter-wave: film-only T_f = 0.8161
quarter-wave: back-face R_b = 0.0426
quarter-wave: F(s) = 1.0312, F(1) = 1.2314, G = 1.1133
G over the window: 1.089 to 1.159
true alpha 100 1/cm at quarter-wave: R = 0.2122, T = 0.7860
  naive 12037, from R and T 111.3, divided by G 100.0 1/cm
true alpha 100000 1/cm at 3.5 eV: R = 0.1123, T = 0.1144
  naive 108394, from R and T 102438 1/cm
  relative errors: naive 8.4 %, from R and T 2.4 %
dispersion n = 1.86 + 0.024/(wavelength in um)^2: n from 1.891 to 1.991
  false band 11939 1/cm at 2.410 eV
errors of the R-and-T method for the lossless film:
  glass 0.05 1/cm, 0.7 mm thick: 191 1/cm
  R and T both low by 0.002: 254 1/cm
  R at 8 deg, T at 0 deg: magnitude up to 110 1/cm
  roughness 1 nm rms (estimate): 14 1/cm
free carriers: mass 0.34 m_e, mobility 10 cm2/Vs, tau 1.93 fs
  density 1e+18 1/cm3: rough Drude estimate of alpha 6.2 1/cm at 2.384 eV
  density 1e+20 1/cm3: rough Drude estimate of alpha 618.6 1/cm at 2.384 eV
done: every assertion held
```
